# Finding the Chemical-Potential Stability Region and Oxygen Range of SrTiO3: verification in Python

```python
"""Stability polygon of SrTiO3 in chemical-potential space.

Result under test: intersecting all pairs of competitor lines and keeping the
feasible points gives every vertex of the stability region, and the extreme
oxygen potentials of the vertices are the allowed oxygen range.
Symbols: x = oxygen potential, y = titanium potential, both in eV per atom,
measured from half an O2 molecule and from bulk Ti. Sr is eliminated by the
equilibrium condition mu_Sr + y + 3 x = E0, E0 = formation energy of SrTiO3.
A phase is stored as (number of Sr, of Ti, of O, formation energy in eV).
All material energies are rough typical values, not ab initio results.
"""
from fractions import Fraction as F
from itertools import combinations
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, linprog, minimize_scalar
from scipy.spatial import ConvexHull


def find_vertices(target_energy, phases):
    """Return {(x, y): set of coexisting competitors}; empty if unstable."""
    lines = []
    for name, (s, t, o, energy) in phases.items():
        a, b, c = F(o - 3 * s), F(t - s), energy - s * target_energy
        if a == 0 and b == 0:
            if c < 0:
                return {}
            continue
        lines.append((name, a, b, c))
    found = {}
    for (_, a1, b1, c1), (_, a2, b2, c2) in combinations(lines, 2):
        det = a1 * b2 - a2 * b1
        if det == 0:
            continue
        x, y = (c1 * b2 - c2 * b1) / det, (a1 * c2 - a2 * c1) / det
        if all(a * x + b * y <= c for _, a, b, c in lines):
            found[(x, y)] = {n for n, a, b, c in lines if a * x + b * y == c}
    return found


def oxygen_range(vertices):
    if not vertices:
        return None
    values = [point[0] for point in vertices]
    return min(values), max(values)


def area(vertices):
    return ConvexHull(np.array([[float(v) for v in p] for p in vertices])).volume


def chord(vertices, x):
    """Smallest and largest y of the polygon at oxygen potential x."""
    heights = []
    for p in vertices:
        for q in vertices:
            if p[0] <= x <= q[0] and p[0] < q[0]:
                w = float((x - p[0]) / (q[0] - p[0]))
                heights.append((1 - w) * float(p[1]) + w * float(q[1]))
    return min(heights), max(heights)


def full_program(direction, target_energy, phases):
    """Maximize direction.(mu_Sr, mu_Ti, mu_O) with no variable eliminated."""
    rows = [[float(v) for v in p[:3]] for p in phases.values()]
    limits = [float(p[3]) for p in phases.values()]
    return linprog(-np.array(direction, float), A_ub=rows, b_ub=limits,
                   A_eq=[[1, 1, 3]], b_eq=[float(target_energy)],
                   bounds=[(None, None)] * 3)


def decomposition(x, phases):
    """Cheapest mixture with one Sr and one Ti, open to oxygen at x."""
    cost = [float(p[3]) - p[2] * x for p in phases.values()]
    metals = [[float(p[i]) for p in phases.values()] for i in (0, 1)]
    return linprog(cost, A_eq=metals, b_eq=[1, 1], bounds=(0, None))


# Rough input energies in eV
E_SrO, E_TiO2 = F("-6.1"), F("-9.8")
R = F("-1.4")            # SrO + TiO2 -> SrTiO3
peroxide = F("-0.4")     # SrO + O -> SrO2
reduce_a = F("3.8")      # 2 TiO2 -> Ti2O3 + O
reduce_b = F("4.5")      # Ti2O3 -> 2 TiO + O
E_Ti2O3 = 2 * E_TiO2 + reduce_a
E_TiO = (E_Ti2O3 + reduce_b) / 2
E0 = E_SrO + E_TiO2 + R
elements = {"Sr": (1, 0, 0, F(0)), "Ti": (0, 1, 0, F(0)), "O2": (0, 0, 1, F(0))}
two_oxides = {**elements, "SrO": (1, 0, 1, E_SrO), "TiO2": (0, 1, 2, E_TiO2)}
phases = {**two_oxides, "SrO2": (1, 0, 2, E_SrO + peroxide),
          "Ti2O3": (0, 2, 3, E_Ti2O3), "TiO": (0, 1, 1, E_TiO)}

polygon = find_vertices(E0, phases)
low, high = oxygen_range(polygon)

# Support function: the vertices span the complete region
rng = np.random.default_rng(7)
for direction in rng.normal(size=(60, 3)):
    result = full_program(direction, E0, phases)
    best = max(np.dot(direction, [float(E0 - y - 3 * x), float(y), float(x)])
               for x, y in polygon)
    assert result.success and abs(-result.fun - best) < 1e-6
hull = ConvexHull(np.array([[float(v) for v in p] for p in polygon]))
assert len(hull.vertices) == len(polygon)

# Random energies: emptiness and range against the full linear program
stable_cases = unstable_cases = 0
for _ in range(80):
    trial = {}
    for name, (s, t, o, energy) in phases.items():
        shift = F(0) if name in elements else F(int(rng.integers(-10, 11)), 10)
        trial[name] = (s, t, o, energy + shift)
    trial_E0 = F(int(rng.integers(-185, -145)), 10) + F(1, 37)
    answer = oxygen_range(find_vertices(trial_E0, trial))
    top = full_program([0, 0, 1], trial_E0, trial)
    assert top.success == (answer is not None)
    if answer is None:
        unstable_cases += 1
    else:
        stable_cases += 1
        bottom = full_program([0, 0, -1], trial_E0, trial)
        assert abs(-top.fun - float(answer[1])) < 1e-6
        assert abs(bottom.fun - float(answer[0])) < 1e-6
assert stable_cases > 5 and unstable_cases > 5


# Open-system picture: edge and widths from the cheapest decomposition
def driving_force(x):
    return decomposition(x, phases).fun - (float(E0) - 3 * x)


edge_open = brentq(driving_force, -7, -3, xtol=1e-10)
assert abs(edge_open - float(low)) < 1e-6
assert decomposition(-0.01, phases).success
assert not decomposition(0.01, phases).success
for x in (-0.2, -2.0, -4.1, -5.0):
    y_min, y_max = chord(polygon, x)
    assert abs((y_max - y_min) - driving_force(x)) < 1e-6
assert polygon[min(polygon)] == {"SrO", "TiO"}
assert low == R - (reduce_a + reduce_b) / 2

# Simplex of the elements, and the marginal and unstable limits
simplex = find_vertices(E0, elements)
assert oxygen_range(simplex) == (E0 / 3, 0)
assert abs(area(simplex) - float(E0) ** 2 / 6) < 1e-9
marginal = find_vertices(E_SrO + E_TiO2, phases)
assert len(marginal) == 2
assert not find_vertices(E_SrO + E_TiO2 + F("0.01"), phases)
low_two = oxygen_range(find_vertices(E0, two_oxides))[0]
without_TiO = {n: p for n, p in phases.items() if n != "TiO"}
polygon_no_TiO = find_vertices(E0, without_TiO)
low_no_TiO = oxygen_range(polygon_no_TiO)[0]
assert polygon_no_TiO[min(polygon_no_TiO)] == {"SrO", "Ti"}

# Ideal O2 gas: rough bond length and vibrational wavenumber
k_eV = sc.k / sc.e
torr = sc.atm / 760
bond, wavenumber = 1.2e-10, 1600.0
mass = 32 * sc.atomic_mass
inertia = 8 * sc.atomic_mass * bond ** 2
theta_rot = sc.hbar ** 2 / (2 * inertia * sc.k)
theta_vib = sc.h * sc.c * wavenumber * 100 / sc.k


def mu_oxygen(T, p_torr):
    q = (2 * np.pi * mass * sc.k * T / sc.h ** 2) ** 1.5 * sc.k * T / (p_torr * torr)
    q *= 3 * T / (2 * theta_rot) / (1 - np.exp(-theta_vib / T))
    return -0.5 * k_eV * T * np.log(q)


def log_pressure(T, mu):
    return np.log10(760) + 2 * (mu - mu_oxygen(T, 760)) / (k_eV * T * np.log(10))


T = 1000.0
momentum = np.sqrt(2 * mass * sc.k * T)
integral = quad(lambda u: 4 * np.pi * u * u * np.exp(-u * u), 0, 12)[0]
z_trans = integral * (momentum / sc.h) ** 3 * sc.k * T / (760 * torr)
J = np.arange(1, 400, 2)
z_rot = np.sum((2 * J + 1) * np.exp(-J * (J + 1) * theta_rot / T))
z_vib = np.sum(np.exp(-np.arange(200) * theta_vib / T))
mu_sum = -0.5 * k_eV * T * np.log(3 * z_trans * z_rot * z_vib)
assert abs(mu_sum - mu_oxygen(T, 760)) < 1e-4  # high-temperature rotation
assert abs(mu_oxygen(T, 10 ** log_pressure(T, -3.0)) + 3.0) < 1e-9

p_growth = 1e-7
mu_growth, mu_atm = mu_oxygen(T, p_growth), mu_oxygen(T, 760)
assert float(low) < mu_growth < mu_atm < float(high)
window = chord(polygon, mu_growth)

# Neglected ternary and intermediate oxides
rp_gain = F("-0.2")      # SrO + SrTiO3 -> Sr2TiO4, rough
with_rp = {**phases, "Sr2TiO4": (2, 1, 4, E0 + E_SrO + rp_gain)}
polygon_rp = find_vertices(E0, with_rp)
low_rp = oxygen_range(polygon_rp)[0]
assert abs(full_program([0, 0, -1], E0, with_rp).fun - float(low_rp)) < 1e-6
trial_cost = F("3.7")    # 3 TiO2 -> Ti3O5 + O, trial value
with_Ti3O5 = {**phases, "Ti3O5": (0, 3, 5, 3 * E_TiO2 + trial_cost)}
polygon_Ti3O5 = find_vertices(E0, with_Ti3O5)
first_Ti3O5 = max(p[0] for p, n in polygon_Ti3O5.items() if "Ti3O5" in n)
assert oxygen_range(polygon_Ti3O5)[0] == low

# Thermal free energy of the one extra oxygen atom held by SrTiO3
phonon = 0.05            # rough phonon energy, eV
F_thermal = 3 * k_eV * T * np.log(1 - np.exp(-phonon / (k_eV * T)))
levels = np.exp(-np.arange(2000) * phonon / (k_eV * T))
assert abs(F_thermal + 3 * k_eV * T * np.log(levels.sum())) < 1e-9

# Enthalpy of the gas between 0 K and room temperature, per O atom
T_room, dT = 298.15, 0.01
slope = (mu_oxygen(T_room + dT, 760) - mu_oxygen(T_room - dT, 760)) / (2 * dT)
H_room = mu_oxygen(T_room, 760) - T_room * slope
assert abs(H_room - 1.75 * k_eV * T_room) < 1e-3  # small vibrational part

# Neutral, non-interacting oxygen vacancies: where 1 % of sites are empty
vacancy_rich, fraction = 5.5, 0.01   # rough formation energy at x = 0, eV
mu_vacancy = -vacancy_rich + k_eV * T * np.log((1 - fraction) / fraction)
cost = vacancy_rich + mu_vacancy
minimum = minimize_scalar(
    lambda c: c * cost + k_eV * T * (c * np.log(c) + (1 - c) * np.log(1 - c)),
    bounds=(1e-6, 0.5), method="bounded", options={"xatol": 1e-10})
assert abs(minimum.x - fraction) < 1e-5

print("Rough inputs (eV per formula unit or reaction)")
print(f"E(SrO) {float(E_SrO):.1f}, E(TiO2) {float(E_TiO2):.1f}")
print(f"R: SrO+TiO2->SrTiO3 {float(R):.1f}; SrO+O->SrO2 {float(peroxide):.1f}")
print(f"a: 2TiO2->Ti2O3+O {float(reduce_a):.1f}; b: Ti2O3->2TiO+O {float(reduce_b):.1f}")
print(f"Derived E(SrTiO3) {float(E0):.2f}, E(SrO2) {float(E_SrO + peroxide):.2f} eV")
print(f"Derived E(Ti2O3) {float(E_Ti2O3):.2f}, E(TiO) {float(E_TiO):.2f} eV")
print("Lines a*x + b*y <= c (c in eV)")
for name, (s, t, o, energy) in phases.items():
    print(f"  {name:6s} a={o - 3 * s:3d} b={t - s:3d} c={float(energy - s * E0):7.2f}")
print("Vertices: mu_O, mu_Ti, mu_Sr (eV), coexisting phases")
for (x, y), names in sorted(polygon.items()):
    print(f"  {float(x):6.2f} {float(y):7.2f} {float(E0 - y - 3 * x):7.2f}  "
          + " + ".join(sorted(names)))
print(f"Pairs of lines tried: {len(phases) * (len(phases) - 1) // 2}")
print(f"Allowed oxygen range: {float(low):.2f} to {float(high):.2f} eV")
print(f"Lower edge from open-system search: {edge_open:.4f} eV")
print(f"Lower edge, elements only: {float(E0 / 3):.3f} eV")
print(f"Lower edge, elements + SrO + TiO2: {float(low_two):.3f} eV")
print(f"Lower edge, TiO left out (Ti metal limits): {float(low_no_TiO):.3f} eV")
print(f"Area, elements only: {area(simplex):.2f} eV^2")
print(f"Area, all competitors: {area(polygon):.2f} eV^2")
m_low, m_high = oxygen_range(marginal)
print(f"R = 0: segment, mu_O {float(m_low):.2f} to {float(m_high):.2f} eV")
print(f"Random tests: {stable_cases} stable, {unstable_cases} unstable")
print(f"O2 inputs (rough): bond {bond * 1e10:.1f} angstrom, {wavenumber:.0f} cm^-1")
print(f"mu_O at {T:.0f} K, 760 Torr: {mu_atm:.3f} eV")
print(f"mu_O at {T:.0f} K, {p_growth:.0e} Torr: {mu_growth:.3f} eV")
print(f"mu_Ti window there: {window[0]:.2f} to {window[1]:.2f} eV")
print(f"Width of that window: {window[1] - window[0]:.2f} eV")
print(f"log10(p/Torr) at lower edge, {T:.0f} K: {log_pressure(T, float(low)):.1f}")
print(f"log10(p/Torr) at upper edge, {T:.0f} K: {log_pressure(T, float(high)):.1f}")
print("Neglected effects")
print(f"Sr2TiO4 (rough gain {float(rp_gain):.1f} eV): lower edge {float(low_rp):.2f} eV")
print(f"Area with Sr2TiO4: {area(polygon_rp):.2f} eV^2")
print(f"Ti3O5 (trial cost {float(trial_cost):.1f} eV): appears at {float(first_Ti3O5):.2f} eV")
print(f"Lower edge with Ti3O5: {float(oxygen_range(polygon_Ti3O5)[0]):.2f} eV")
print(f"Solid thermal shift of edge, {phonon * 1000:.0f} meV phonon: {F_thermal:.2f} eV")
print(f"O2 enthalpy 0 K to {T_room:.2f} K, per O: {H_room:.3f} eV")
print(f"Vacancy energy at mu_O = 0 (rough): {vacancy_rich:.1f} eV")
print(f"1 % vacant O sites at {T:.0f} K: mu_O = {mu_vacancy:.2f} eV")
print("done: every assertion held")
```

Running it gives:

```
Rough inputs (eV per formula unit or reaction)
E(SrO) -6.1, E(TiO2) -9.8
R: SrO+TiO2->SrTiO3 -1.4; SrO+O->SrO2 -0.4
a: 2TiO2->Ti2O3+O 3.8; b: Ti2O3->2TiO+O 4.5
Derived E(SrTiO3) -17.30, E(SrO2) -6.50 eV
Derived E(Ti2O3) -15.80, E(TiO) -5.65 eV
Lines a*x + b*y <= c (c in eV)
  Sr     a= -3 b= -1 c=  17.30
  Ti     a=  0 b=  1 c=   0.00
  O2     a=  1 b=  0 c=   0.00
  SrO    a= -2 b= -1 c=  11.20
  TiO2   a=  2 b=  1 c=  -9.80
  SrO2   a= -1 b= -1 c=  10.80
  Ti2O3  a=  3 b=  2 c= -15.80
  TiO    a=  1 b=  1 c=  -5.65
Vertices: mu_O, mu_Ti, mu_Sr (eV), coexisting phases
   -5.55   -0.10   -0.55  SrO + TiO
   -4.50   -1.15   -2.65  Ti2O3 + TiO
   -3.80   -2.20   -3.70  Ti2O3 + TiO2
   -0.40  -10.40   -5.70  SrO + SrO2
    0.00  -10.80   -6.50  O2 + SrO2
    0.00   -9.80   -7.50  O2 + TiO2
Pairs of lines tried: 28
Allowed oxygen range: -5.55 to 0.00 eV
Lower edge from open-system search: -5.5500 eV
Lower edge, elements only: -5.767 eV
Lower edge, elements + SrO + TiO2: -5.600 eV
Lower edge, TiO left out (Ti metal limits): -5.600 eV
Area, elements only: 49.88 eV^2
Area, all competitors: 6.65 eV^2
R = 0: segment, mu_O -3.80 to -0.40 eV
Random tests: 53 stable, 27 unstable
O2 inputs (rough): bond 1.2 angstrom, 1600 cm^-1
mu_O at 1000 K, 760 Torr: -1.098 eV
mu_O at 1000 K, 1e-07 Torr: -2.078 eV
mu_Ti window there: -7.04 to -5.64 eV
Width of that window: 1.40 eV
log10(p/Torr) at lower edge, 1000 K: -42.0
log10(p/Torr) at upper edge, 1000 K: 13.9
Neglected effects
Sr2TiO4 (rough gain -0.2 eV): lower edge -5.35 eV
Area with Sr2TiO4: 5.62 eV^2
Ti3O5 (trial cost 3.7 eV): appears at -3.70 eV
Lower edge with Ti3O5: -5.55 eV
Solid thermal shift of edge, 50 meV phonon: -0.21 eV
O2 enthalpy 0 K to 298.15 K, per O: 0.045 eV
Vacancy energy at mu_O = 0 (rough): 5.5 eV
1 % vacant O sites at 1000 K: mu_O = -5.10 eV
done: every assertion held
```
